**Field in an undoped semiconductor between unlike metal contacts**

In a periodic metal–semiconductor superlattice the field in the semiconductor is E = (φ_B − φ_A)/[e(d + ℓ_A + ℓ_B)]. Here φ_A and φ_B are the zero-field electron barriers of the two contacts, d is the semiconductor thickness, e is the elementary charge, and ℓ_A and ℓ_B are the response lengths of the contacts. The program solves a nonlinear periodic Poisson/Thomas–Fermi model, with the contacts calibrated in symmetric cells. It asserts that mixed cells reproduce the predicted field at four thicknesses, the shifted barriers, the midpoint band edge, the added metal charge and the effect of uniform donors. For barriers of 0.65 and 0.79 eV and 10 nm of silicon, the solved field is 0.121 MV/cm. The simple quotient of barrier difference and thickness gives 0.140 MV/cm, which is 16% higher. The thickness scan has slope 1.000 and intercept 1.61 nm, close to the 1.60 nm expected from linear screening.

## Verification by program

```python
"""Field in an undoped semiconductor between unlike contacts A and B.

Result under test, for a periodic metal/semiconductor superlattice:
    E = (phi_B - phi_A) / (e * (d + l_A + l_B)),
phi_A, phi_B : zero-field electron barriers, from symmetric A/A and B/B cells
d            : semiconductor thickness
l_A, l_B     : response lengths of the contacts
E > 0        : electron energy rises from A (z=0) to B (z=d)
The reference is a nonlinear periodic Poisson/Thomas-Fermi solution.
Energies are in eV, lengths in nm, fields in V/nm; the Fermi level is zero.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve

# Model inputs; silicon and barrier values are rough typical values.
EPS_SEMI = 11.7
GAP = 1.12
TARGET = {"A": 0.65, "B": 0.79}
FERMI_METAL = 5.0
METAL_THICKNESS = 2.0
LINEUP = 0.50           # conduction edge without contact sheet charge
SHEET_DISTANCE = 0.10
LAYER_WIDTH = 0.20
LAYER_EPS = {"A": EPS_SEMI, "B": 6.0}
STEP = 0.005
THICKNESS = 10.0
TEMPERATURE = 300.0

density_metal = ((2 * sc.m_e * FERMI_METAL * sc.e) ** 1.5
                 / (3 * np.pi**2 * sc.hbar**3))
charge_scale = density_metal * sc.e / sc.epsilon_0 * 1e-18  # V/nm^2
screening = np.sqrt(2 * FERMI_METAL / (3 * charge_scale))


def solve_cell(left, right, thickness, sheets, donors=0.0):
    """Return fit of the layer potential and metal data.

    sheets: negative sheet charge / epsilon_0 in V/nm for each contact
    donors: ionised donor density in m^-3
    """
    n_half = round(METAL_THICKNESS / 2 / STEP)
    n_semi = round(thickness / STEP)
    size = 2 * n_half + n_semi
    z = (np.arange(size) - n_half + 0.5) * STEP
    metal = (z < 0) | (z > thickness)
    eps = np.where(metal, 1.0, EPS_SEMI)
    eps[(z > 0) & (z < LAYER_WIDTH)] = LAYER_EPS[left]
    eps[(z > thickness - LAYER_WIDTH) & (z < thickness)] = LAYER_EPS[right]
    fixed = np.where(metal, 0.0, donors * sc.e / sc.epsilon_0 * 1e-18)
    offset = round(SHEET_DISTANCE / STEP)
    for face_index, name in ((n_half + offset, left),
                             (n_half + n_semi - offset, right)):
        fixed[face_index - 1:face_index + 1] -= sheets[name] / (2 * STEP)
    face = 2 / (1 / eps + 1 / np.roll(eps, -1)) / STEP**2
    laplace = diags(
        [-(face + np.roll(face, 1)), face[:-1], face[:-1],
         [face[-1]], [face[-1]]],
        [0, 1, -1, size - 1, 1 - size], format="csc")
    potential = np.zeros(size)
    for _ in range(40):
        root = np.sqrt(1 - potential / FERMI_METAL)
        metal_charge = metal * charge_scale * (1 - root**3)
        residual = laplace @ potential - fixed - metal_charge
        slope = metal * 1.5 * charge_scale / FERMI_METAL * root
        change = spsolve((laplace - diags(slope)).tocsc(), -residual)
        potential += change
        if np.max(np.abs(change)) < 1e-8:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    root = np.sqrt(1 - potential / FERMI_METAL)
    metal_charge = metal * charge_scale * (1 - root**3)
    window = (z > thickness / 4) & (z < 3 * thickness / 4)
    curve, field, middle = np.polyfit(
        z[window] - thickness / 2, potential[window], 2)
    return {"field": field, "middle": LINEUP + middle, "curve": curve,
            "left_charge": np.sum(metal_charge[z < 0]) * STEP,
            "metal_centre": potential[0]}


# Calibrate each contact in its own short symmetric cell.
sheets = {}
for contact in "AB":
    def mismatch(sheet):
        cell = solve_cell(contact, contact, 4.0, {contact: sheet})
        return cell["middle"] - TARGET[contact]
    sheets[contact] = brentq(mismatch, 0.0, 10.0, xtol=1e-9)

# Zero-field barriers must not depend on the semiconductor thickness.
symmetric = {c: solve_cell(c, c, THICKNESS, sheets) for c in "AB"}
barrier = {c: symmetric[c]["middle"] for c in "AB"}
for contact in "AB":
    assert abs(barrier[contact] - TARGET[contact]) < 1e-6
    assert abs(symmetric[contact]["field"]) < 1e-6
difference = barrier["B"] - barrier["A"]

length = {c: EPS_SEMI * screening
          + LAYER_WIDTH * (EPS_SEMI / LAYER_EPS[c] - 1) for c in "AB"}
length_sum = length["A"] + length["B"]

# Thickness scan: linear screening is accurate to below one per cent here.
thicknesses = np.array([3.0, 5.0, 10.0, 20.0])
cells = [solve_cell("A", "B", d, sheets) for d in thicknesses]
fields = np.array([cell["field"] for cell in cells])
predicted = difference / (thicknesses + length_sum)
assert np.allclose(fields, predicted, rtol=5e-3, atol=0)
scan_slope, scan_intercept = np.polyfit(thicknesses, difference / fields, 1)
assert abs(scan_slope - 1) < 1e-3
assert abs(scan_intercept / length_sum - 1) < 0.02

main = cells[2]
field = main["field"]
assert abs(main["metal_centre"]) < 1e-6
reverse = solve_cell("B", "A", THICKNESS, sheets)
assert abs(reverse["field"] + field) < 1e-6

# Barriers in place, extrapolated from the interior to the metal planes.
in_place = {"A": main["middle"] - field * THICKNESS / 2,
            "B": main["middle"] + field * THICKNESS / 2}
assert abs(in_place["A"] - barrier["A"] - field * length["A"]) < 3e-4
assert abs(in_place["B"] - barrier["B"] + field * length["B"]) < 3e-4
mean_barrier = (barrier["A"] + barrier["B"]) / 2
middle_formula = mean_barrier + field * (length["A"] - length["B"]) / 2
assert abs(main["middle"] - middle_formula) < 2e-4

# Gauss law for the charge added to metal face A by the mixed cell.
added_charge = main["left_charge"] - symmetric["A"]["left_charge"]
assert abs(added_charge / (EPS_SEMI * field) - 1) < 1e-3

# Uniform donors bend the band and act on unequal contact responses.
donors = 3e24
doped = solve_cell("A", "B", THICKNESS, sheets, donors)
end_change = (donors * sc.e * THICKNESS * 1e-9
              / (2 * sc.epsilon_0 * EPS_SEMI) * 1e-9)
doped_formula = ((difference - (length["B"] - length["A"]) * end_change)
                 / (THICKNESS + length_sum))
assert abs(doped["field"] / doped_formula - 1) < 5e-3
assert abs(doped["curve"] * THICKNESS / end_change - 1) < 1e-3

# Sizes of neglected effects at 10 nm, with rough silicon masses.
# The one-band tunnelling factors are far too small for silicon, whose
# complex bands along [111] give about 6e-9.
MASS_DOS_E, MASS_DOS_H = 1.1, 0.8
MASS_TUNNEL_E, MASS_TUNNEL_H = 0.26, 0.15
BACKGROUND = 1e21       # m^-3
thermal = sc.k * TEMPERATURE / sc.e
position = (np.arange(2000) + 0.5) * THICKNESS / 2000
edge = in_place["A"] + field * position
assert edge.min() > 0 and edge.max() < GAP


def band_density(mass):
    return 2 * (mass * sc.m_e * sc.k * TEMPERATURE
                / (2 * np.pi * sc.hbar**2)) ** 1.5


def log_tunnel(mass, energy):
    decay = np.sqrt(2 * mass * sc.m_e * energy * sc.e) / sc.hbar * 1e-9
    return -2 * np.mean(decay) * THICKNESS / np.log(10)


electrons = band_density(MASS_DOS_E) * np.exp(-edge / thermal)
holes = band_density(MASS_DOS_H) * np.exp(-(GAP - edge) / thermal)
permittivity = sc.epsilon_0 * EPS_SEMI
to_field = sc.e * THICKNESS * 1e-9 / permittivity * 1e-2  # V/cm per m^-3
carrier_field = (np.mean(electrons) + np.mean(holes)) * to_field
background_field = BACKGROUND * to_field / 2
image = np.sqrt(sc.e * field * 1e9 / (4 * np.pi * permittivity))
confinement = (sc.hbar**2 * np.pi**2
               / (2 * MASS_TUNNEL_E * sc.m_e * (THICKNESS * 1e-9)**2) / sc.e)
atomic_field = sc.physical_constants["atomic unit of electric field"][0]

print(f"Si relative permittivity (rough): {EPS_SEMI:.1f}")
print(f"Si gap (rough): {GAP:.2f} eV")
print(f"metal Fermi energy (model): {FERMI_METAL:.1f} eV")
print(f"metal electron density: {density_metal*1e-6:.3e} cm^-3")
print(f"metal thickness: {METAL_THICKNESS:.1f} nm")
print(f"metal screening length: {screening:.4f} nm")
print(f"contact B layer: {LAYER_WIDTH:.2f} nm, "
      f"permittivity {LAYER_EPS['B']:.1f}")
for contact in "AB":
    print(f"zero-field barrier {contact}: {barrier[contact]:.4f} eV")
    print(f"response length {contact}: {length[contact]:.4f} nm")
print(f"barrier difference: {difference:.4f} eV")
print("d [nm]; leading, corrected, solved field [MV/cm]")
for d, formula, solved in zip(thicknesses, predicted, fields):
    print(f"{d:4.0f}; {10*difference/d:.4f}, "
          f"{10*formula:.4f}, {10*solved:.4f}")
print(f"thickness scan slope: {scan_slope:.5f}")
print(f"thickness scan intercept: {scan_intercept:.4f} nm")
print(f"sum of response lengths: {length_sum:.4f} nm")
print(f"example thickness: {THICKNESS:.1f} nm")
print(f"example field: {10*field:.4f} MV/cm")
print(f"example field: {field*1e9/atomic_field:.3e} atomic units")
print(f"leading law / solved field: {difference/THICKNESS/field:.4f}")
print(f"barrier A in place: {in_place['A']:.4f} eV")
print(f"barrier B in place: {in_place['B']:.4f} eV")
print(f"conduction edge at midpoint: {main['middle']:.4f} eV")
print(f"mean zero-field barrier: {mean_barrier:.4f} eV")
print(f"added charge on metal face A: "
      f"{added_charge*1e9*sc.epsilon_0*100:.4f} uC/cm2")
print(f"donor test density: {donors*1e-6:.1e} cm^-3")
print(f"donor test mean field, solved: {10*doped['field']:.4f} MV/cm")
print(f"donor test mean field, formula: {10*doped_formula:.4f} MV/cm")
print(f"donor test end-field offset from mean: {10*end_change:.4f} MV/cm")
print(f"temperature: {TEMPERATURE:.0f} K")
print(f"largest electron density: {electrons.max()*1e-6:.2e} cm^-3")
print(f"largest hole density: {holes.max()*1e-6:.2e} cm^-3")
print(f"field scale of thermal carriers: {carrier_field:.2e} V/cm")
print(f"background doping: {BACKGROUND*1e-6:.1e} cm^-3")
print(f"its end-field offset from mean: {background_field:.1f} V/cm")
print(f"log10 tunnelling, conduction band only: {log_tunnel(MASS_TUNNEL_E, edge):.1f}")
print(f"log10 tunnelling, valence band only: {log_tunnel(MASS_TUNNEL_H, GAP-edge):.1f}")
print(f"image-force lowering at B (estimate): {image:.4f} eV")
print(f"electron confinement energy (flat well): {confinement:.4f} eV")
print(f"potential-energy drop in layer: {field*THICKNESS:.4f} eV")
print(f"drop / gap: {field*THICKNESS/GAP:.3f}")
print("tests ok")
```

It prints:

```
Si relative permittivity (rough): 11.7
Si gap (rough): 1.12 eV
metal Fermi energy (model): 5.0 eV
metal electron density: 5.077e+22 cm^-3
metal thickness: 2.0 nm
metal screening length: 0.0602 nm
contact B layer: 0.20 nm, permittivity 6.0
zero-field barrier A: 0.6500 eV
response length A: 0.7047 nm
zero-field barrier B: 0.7900 eV
response length B: 0.8947 nm
barrier difference: 0.1400 eV
d [nm]; leading, corrected, solved field [MV/cm]
   3; 0.4667, 0.3044, 0.3037
   5; 0.2800, 0.2121, 0.2118
  10; 0.1400, 0.1207, 0.1206
  20; 0.0700, 0.0648, 0.0648
thickness scan slope: 1.00000
thickness scan intercept: 1.6092 nm
sum of response lengths: 1.5994 nm
example thickness: 10.0 nm
example field: 0.1206 MV/cm
example field: 2.345e-05 atomic units
leading law / solved field: 1.1609
barrier A in place: 0.6585 eV
barrier B in place: 0.7791 eV
conduction edge at midpoint: 0.7188 eV
mean zero-field barrier: 0.7200 eV
added charge on metal face A: 0.1249 uC/cm2
donor test density: 3.0e+18 cm^-3
donor test mean field, solved: 0.1168 MV/cm
donor test mean field, formula: 0.1169 MV/cm
donor test end-field offset from mean: 0.2320 MV/cm
temperature: 300 K
largest electron density: 2.50e+08 cm^-3
largest hole density: 3.37e+13 cm^-3
field scale of thermal carriers: 1.11e+00 V/cm
background doping: 1.0e+15 cm^-3
its end-field offset from mean: 77.3 V/cm
log10 tunnelling, conduction band only: -19.2
log10 tunnelling, valence band only: -10.9
image-force lowering at B (estimate): 0.0385 eV
electron confinement energy (flat well): 0.0145 eV
potential-energy drop in layer: 0.1206 eV
drop / gap: 0.108
tests ok
```
